**Mean reaction depth in a growing silicon oxide**

The program tests the relation $\langle z\rangle/X=\Delta_O/(\Delta_O+\Delta_{Si})$. Here $X$ is the oxide thickness, $z$ the depth from the gas side, and $\Delta_O$ and $\Delta_{Si}$ are the drops of diffusivity times concentration for inward O$_2$ and outward silicon. It solves the coupled diffusion equations numerically and asserts the relation, the total growth rate and the bound on reaction far from the interface, including cases with slow boundary reactions and a different rate law. It also asserts silicon conservation, the parabolic thickness law, the positions of labelled layers, the loss of label by swapping (against explicit random-walk probabilities), and the energy gap (against a hopping model). The output shows two films that both grow from 500 to 1000 angstrom while their final mean reaction depths are 0.8 and 0.2 of the thickness. For a silicon-to-oxidant permeability ratio of 0.01, the mean depth in a 1000 angstrom film is 990 angstrom at all three internal reaction strengths. The permeabilities are model inputs, so the program does not itself establish which species dominates in real oxide.

## Verification by program

```python
"""
Result under test: in a planar oxide fed by inward O2 and outward silicon,
    mean reaction depth / thickness = drop_O / (drop_O + drop_Si),
for any local reaction law.  Depth is measured from the gas side.
drop_O, drop_Si : drops of diffusivity*concentration across the film
u, v            : diffusivity*concentration of O2 and of silicon
P_o, P_si       : their values at the supplying boundary
K               : reaction constant inside the film, reaction rate = K*u*v
silicon share f : drop_Si / (drop_O + drop_Si)
Reduced units (thickness 1, P_o + P_si = 1) are used in the transport solver.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson
from scipy.optimize import brentq


def solve_film(P_o, P_si, K, X=1.0, slow_in=0.0, slow_out=0.0, order=1):
    """Solve both diffusion equations; slow_in, slow_out are lengths that
    describe finite reaction rates at the inner and outer boundaries."""
    z = np.linspace(0.0, X, 101)
    y = np.array([P_o * (1 - z / X), -P_o / X + 0 * z,
                  P_si * z / X, P_si / X + 0 * z])

    def boundary(a, b):
        return np.array([a[0] - P_o, b[2] - P_si,
                         b[0] + slow_in * b[1], a[2] - slow_out * a[3]])

    for strength in (0.0, K / 30, K):
        def slope(z, y, s=strength):
            rate = s * y[0] ** order * y[2]
            return np.vstack([y[1], rate, y[3], rate])
        sol = solve_bvp(slope, boundary, z, y, tol=1e-6, max_nodes=20000)
        assert sol.success, sol.message
        z, y = sol.x, sol.y
    return sol.sol


def reaction_statistics(P_o, P_si, K, X=1.0, **options):
    """Sum the reaction at both boundaries and inside the film."""
    order = options.get("order", 1)
    profile = solve_film(P_o, P_si, K, X, **options)
    z = np.linspace(0.0, X, 4001)
    y = profile(z)
    rate = K * y[0] ** order * y[2]
    at_inner, at_outer = -y[1, -1], y[3, 0]
    total = at_inner + at_outer + simpson(rate, x=z)
    mean = (X * at_inner + simpson(z * rate, x=z)) / total
    second = (X**2 * at_inner + simpson(z**2 * rate, x=z)) / total
    spread = np.sqrt(max(second - mean**2, 0.0))
    cut = 3601                       # grid points with depth up to 0.9 X
    far = (at_outer + simpson(rate[:cut], x=z[:cut])) / total
    drop_o, drop_si = P_o - y[0, -1], P_si - y[2, 0]
    return total, mean, spread, far, drop_o, drop_si


def check_theorem(result, X=1.0):
    total, mean, spread, far, drop_o, drop_si = result
    f = drop_si / (drop_o + drop_si)
    assert abs(total * X / (drop_o + drop_si) - 1) < 2e-4
    assert abs(mean / X - drop_o / (drop_o + drop_si)) < 2e-4
    assert far <= f / 0.1 + 2e-4     # bound on reaction far from interface


# Silicon counting: where do the surface and the interface end up?
thickness = 1000.0                                          # angstrom
lattice = const.value("lattice parameter of silicon") * 1e10
n_si = 8 / lattice**3
oxide_density = 2.2                                         # g/cm^3, rough
formula_mass = 28.09 + 2 * 16.00                            # g/mol
n_ox = oxide_density * const.N_A / formula_mass * 1e-24
consumed = thickness * n_ox / n_si
rise = thickness - consumed
edges = np.linspace(-thickness, thickness, 200001)
height = 0.5 * (edges[1:] + edges[:-1])
density = np.where(height < -consumed, n_si,
                   np.where(height < rise, n_ox, 0.0))
silicon_after = density.sum() * (edges[1] - edges[0])
assert abs(silicon_after / (n_si * thickness) - 1) < 1e-4
print(f"Silicon lattice parameter: {lattice:.4f} angstrom")
print(f"Oxide density, rough input: {oxide_density:.1f} g/cm^3")
print(f"Silicon atoms in crystal: {n_si:.4f} per cubic angstrom")
print(f"SiO2 units in oxide: {n_ox:.4f} per cubic angstrom")
print(f"Volume ratio oxide/silicon: {n_si / n_ox:.2f}")
print(f"Oxide thickness: {thickness:.0f} angstrom")
print(f"Silicon consumed: {consumed:.0f} angstrom")
print(f"Rise of outer surface: {rise:.0f} angstrom")

# Reaction depth for three permeability ratios and three reaction strengths.
print("Reaction depth; ratio = P_si/P_o, K in reduced units")
for ratio in (0.01, 1.0, 100.0):
    P_o, P_si = 1 / (1 + ratio), ratio / (1 + ratio)
    for K in (0.0, 30.0, 1000.0):
        result = reaction_statistics(P_o, P_si, K)
        check_theorem(result)
        print(f"ratio {ratio:g}, K {K:g}: mean {result[1]*thickness:.1f}, "
              f"spread {result[2]*thickness:.1f} angstrom, "
              f"share shallower than 0.9 X {result[3]:.4f}")

# Finite boundary rates, and a different local reaction law.
slow = reaction_statistics(0.7, 0.3, 30.0, slow_in=0.5, slow_out=0.2)
check_theorem(slow)
assert slow[4] < 0.69 and slow[5] < 0.299   # boundary values really nonzero
other_law = reaction_statistics(0.7, 0.3, 100.0, order=2)
check_theorem(other_law)
print(f"Slow boundaries: drops O {slow[4]:.4f}, Si {slow[5]:.4f}, "
      f"mean depth/X {slow[1]:.4f}")
print(f"Rate K*u^2*v, P_o 0.7, P_si 0.3: mean depth/X {other_law[1]:.4f}")


# Thickness histories from numerically solved fluxes, mechanisms exchanged.
def grow(P_o, P_si, duration, steps=6):
    X, dt = 1.0, duration / steps

    def speed(x):
        return reaction_statistics(P_o, P_si, 50.0, x)[0]

    for _ in range(steps):
        a = speed(X)
        b = speed(X + dt * a / 2)
        c = speed(X + dt * b / 2)
        d = speed(X + dt * c)
        X += dt * (a + 2 * b + 2 * c + d) / 6
    return X


start = 500.0                                               # angstrom
for P_o, P_si in ((0.8, 0.2), (0.2, 0.8)):
    final = grow(P_o, P_si, 1.5)
    assert abs(final - np.sqrt(1 + 2 * 1.5)) < 1e-3
    depth = reaction_statistics(P_o, P_si, 50.0, final)[1] / final
    print(f"P_o {P_o:.1f}, P_si {P_si:.1f}: {start:.0f} grows to "
          f"{start * final:.1f} angstrom, final mean depth/X {depth:.3f}")

# Label position: build the column one angstrom-thick layer at a time.
new = 100
for share in (0.0, 0.2, 1.0):
    column = [0] * int(thickness)
    top_count = 0
    for step in range(1, new + 1):
        if top_count + 1 <= share * step + 1e-9:
            column.insert(0, 1)
            top_count += 1
        else:
            column.append(1)
    column = np.array(column)
    centre = np.average(np.arange(len(column)) + 0.5, weights=column)
    expected = ((1 - share) * (thickness + new - (1 - share) * new / 2)
                + share**2 * new / 2)
    assert abs(centre - expected) < 1e-6
    print(f"New oxide {new} angstrom, share formed at surface {share:.1f}: "
          f"label centre {centre:.1f} angstrom deep")


# Label loss by swapping with network oxygen, from explicit random walks.
# The network is taken as still unlabelled and the interface reaction as fast.
def surviving_share(sites, swap_length):
    swap = 1 / (2 * swap_length**2)
    walkers = np.zeros(sites + 1)
    walkers[1] = 1.0
    arrived = labelled = 0.0
    keep = 1.0
    for _ in range(20 * sites**2):
        moved = np.zeros_like(walkers)
        moved[1:] += walkers[:-1] / 2
        moved[:-1] += walkers[1:] / 2
        keep *= 1 - swap
        arrived += moved[-1]
        labelled += keep * moved[-1]
        moved[0] = moved[-1] = 0.0
        walkers = moved
    return labelled / arrived


def label_formula(x):
    return x / np.sinh(x)


for swap_length in (20.0, 40.0):
    walked = surviving_share(40, swap_length)
    assert abs(walked - label_formula(40 / swap_length)) < 2e-3
for swap_length in (300.0, 1000.0, 3000.0):
    print(f"Swap length {swap_length:.0f} angstrom: labelled share at "
          f"interface {label_formula(thickness / swap_length):.3f}")


# Activated hopping through uneven sites with equal saddle heights.
def hopping_flux(saddle, supply, kT, site_energy):
    count = len(site_energy)
    leave = np.exp(-(saddle - site_energy) / kT)
    matrix = np.diag(2 * leave)
    for i in range(count - 1):
        matrix[i, i + 1] = -leave[i + 1]
        matrix[i + 1, i] = -leave[i]
    source = np.zeros(count)
    source[0] = supply * np.exp(-saddle / kT)
    return leave[-1] * np.linalg.solve(matrix, source)[-1]


temperature = 1300.0                                        # kelvin
kT = const.k * temperature / const.e
rng = np.random.default_rng(4)
sites_o, sites_si = rng.uniform(0.2, 0.6, (2, 12))
target = 0.01
print(f"Temperature: {temperature:.0f} K, thermal energy {kT:.4f} eV")
for prefactor in (1.0, 1e6):
    gap = kT * np.log(prefactor * (1 - target) / target)
    flux_o = hopping_flux(1.0, 1.0, kT, sites_o)

    def excess(extra):
        flux_si = hopping_flux(1.0 + extra, prefactor, kT, sites_si)
        return np.log(flux_si / flux_o) - np.log(target / (1 - target))

    gap_numeric = brentq(excess, 0.0, 4.0)
    assert abs(gap_numeric - gap) < 1e-6
    print(f"Prefactor ratio Si/O2 {prefactor:.0e}: gap for silicon share "
          f"{target:.2f} is {gap_numeric:.3f} eV")

print("finished without a failed check")
```

It prints:

```
Silicon lattice parameter: 5.4310 angstrom
Oxide density, rough input: 2.2 g/cm^3
Silicon atoms in crystal: 0.0499 per cubic angstrom
SiO2 units in oxide: 0.0220 per cubic angstrom
Volume ratio oxide/silicon: 2.27
Oxide thickness: 1000 angstrom
Silicon consumed: 441 angstrom
Rise of outer surface: 559 angstrom
Reaction depth; ratio = P_si/P_o, K in reduced units
ratio 0.01, K 0: mean 990.1, spread 99.0 angstrom, share shallower than 0.9 X 0.0099
ratio 0.01, K 30: mean 990.1, spread 76.2 angstrom, share shallower than 0.9 X 0.0211
ratio 0.01, K 1000: mean 990.1, spread 42.4 angstrom, share shallower than 0.9 X 0.0443
ratio 1, K 0: mean 500.0, spread 500.0 angstrom, share shallower than 0.9 X 0.5000
ratio 1, K 30: mean 500.0, spread 375.9 angstrom, share shallower than 0.9 X 0.7564
ratio 1, K 1000: mean 500.0, spread 137.9 angstrom, share shallower than 0.9 X 0.9973
ratio 100, K 0: mean 9.9, spread 99.0 angstrom, share shallower than 0.9 X 0.9901
ratio 100, K 30: mean 9.9, spread 76.2 angstrom, share shallower than 0.9 X 0.9981
ratio 100, K 1000: mean 9.9, spread 42.4 angstrom, share shallower than 0.9 X 1.0000
Slow boundaries: drops O 0.5961, Si 0.2913, mean depth/X 0.6717
Rate K*u^2*v, P_o 0.7, P_si 0.3: mean depth/X 0.7000
P_o 0.8, P_si 0.2: 500 grows to 1000.0 angstrom, final mean depth/X 0.800
P_o 0.2, P_si 0.8: 500 grows to 1000.0 angstrom, final mean depth/X 0.200
New oxide 100 angstrom, share formed at surface 0.0: label centre 1050.0 angstrom deep
New oxide 100 angstrom, share formed at surface 0.2: label centre 850.0 angstrom deep
New oxide 100 angstrom, share formed at surface 1.0: label centre 50.0 angstrom deep
Swap length 300 angstrom: labelled share at interface 0.238
Swap length 1000 angstrom: labelled share at interface 0.851
Swap length 3000 angstrom: labelled share at interface 0.982
Temperature: 1300 K, thermal energy 0.1120 eV
Prefactor ratio Si/O2 1e+00: gap for silicon share 0.01 is 0.515 eV
Prefactor ratio Si/O2 1e+06: gap for silicon share 0.01 is 2.062 eV
finished without a failed check
```
